# Why a chirped pulse can invert a two-level system robustly

**Question.** A resonant pulse inverts a two-level system only if its area is right. A pulse whose frequency sweeps through the resonance tolerates errors in both strength and frequency. What makes it tolerant, what probability of inversion does it reach, and does that probability survive in a real pulse and a real solid?

## The frame in which the sweep is slow

Let the ground state $g$ and the exciton state $x$ of a quantum dot be separated by $\hbar\omega_x$. The light has phase $\varphi(t)$ and instantaneous frequency $\omega_L=\dot\varphi$. In the rotating-wave approximation its coupling is $\tfrac{\hbar\Omega}{2}\left(|x\rangle\langle g|e^{-i\varphi}+\text{h.c.}\right)$, where $\Omega$ is the full Rabi frequency. Writing the exciton amplitude as $e^{-i\varphi}$ times a slow amplitude changes its frequency from $\omega_x$ to $\omega_x-\omega_L=-\Delta$. Adding $\Delta/2$ to both levels changes only a common phase and leaves, in the order $(g,x)$,

$$\frac{H}{\hbar}=\frac12\begin{pmatrix}\Delta&\Omega\\ \Omega&-\Delta\end{pmatrix},\qquad \Delta=\omega_L-\omega_x .$$

Define $\Lambda=\sqrt{\Omega^2+\Delta^2}$, $\cos\vartheta=\Delta/\Lambda$ and $\sin\vartheta=\Omega/\Lambda$. The eigenstates, called dressed states, have frequencies $\pm\Lambda/2$:

$$|+\rangle=\cos\tfrac\vartheta2|g\rangle+\sin\tfrac\vartheta2|x\rangle,\qquad |-\rangle=-\sin\tfrac\vartheta2|g\rangle+\cos\tfrac\vartheta2|x\rangle .$$

The exciton share of the lower state is $\cos^2(\vartheta/2)=(1+\Delta/\Lambda)/2$. It is zero for $\Delta\to-\infty$ and one for $\Delta\to+\infty$. A system that stays in $|-\rangle$ while $\Delta$ rises through zero is therefore carried from $g$ to $x$. No pulse area has to be matched.

It stays there if the state turns slowly. Since $\partial_t|-\rangle=-(\dot\vartheta/2)|+\rangle$, the dressed amplitudes obey

$$\dot a_+=-\tfrac{i\Lambda}{2}a_++\tfrac{\dot\vartheta}{2}a_-,\qquad \dot a_-=+\tfrac{i\Lambda}{2}a_--\tfrac{\dot\vartheta}{2}a_+ .$$

Take constant $\Omega$ and $\Delta=\alpha t$ with $\alpha>0$. Differentiating $\cot\vartheta=\alpha t/\Omega$ gives $\dot\vartheta=-\alpha\Omega/\Lambda^2$, which is largest in size at the crossing, where it equals $\alpha/\Omega$. The transfer rate $\alpha/(2\Omega)$ must be small against the splitting $\Omega$, so slow following requires $\Omega^2\gg\alpha$.

Slowness alone does not invert. If a smooth, slow pulse acts at a fixed nonzero detuning, $\vartheta$ leaves its initial value and comes back to it, and the system returns to $g$. Inversion by following a dressed state needs both a slow drive and a detuning that changes sign.

## The probability for constant coupling and chirp

With constant coupling and a constant sweep rate, some population always leaks to the other dressed state. For a sweep from $t=-\infty$ to $+\infty$ without relaxation, the leak can be found in closed form. The equations are

$$i\dot c_g=\tfrac{\alpha t}{2}c_g+\tfrac\Omega2c_x,\qquad i\dot c_x=\tfrac\Omega2c_g-\tfrac{\alpha t}{2}c_x .$$

With $c_g=a\,e^{-i\alpha t^2/4}$ and $c_x=b\,e^{i\alpha t^2/4}$ the diagonal terms cancel:

$$i\dot a=\tfrac\Omega2\,b\,e^{i\alpha t^2/2},\qquad i\dot b=\tfrac\Omega2\,a\,e^{-i\alpha t^2/2}.$$

Differentiating the first equation and inserting the second gives

$$\ddot a-i\alpha t\,\dot a+\tfrac{\Omega^2}{4}a=0 .$$

The time appears only to first power, so a Fourier-type integral $a=\int_C F(k)e^{ikt}dk$ leads to a first-order equation for $F$. The middle term becomes $\int\alpha kF\,t\,e^{ikt}dk$. We write $t\,e^{ikt}=-i\,\partial_ke^{ikt}$ and integrate by parts, with a contour $C$ at whose ends the integrand vanishes. Then

$$i\alpha\,(kF)'-k^2F+\tfrac{\Omega^2}{4}F=0 .$$

For $G=kF$ this reads $G'/G=-ik/\alpha+i\nu/k$ with $\nu=\Omega^2/(4\alpha)$. Integration gives

$$a(t)=\int_C k^{i\nu-1}\,e^{ikt-ik^2/(2\alpha)}\,dk .$$

On the ray $k=re^{-i\pi/4}$ one has $-ik^2=-r^2$, so the integrand decays there. Let $C$ come in from infinity with $\arg k=-\pi/4$, circle the origin once anticlockwise, and leave with $\arg k=7\pi/4$. The argument is followed continuously, which matters because $|k^{i\nu}|=e^{-\nu\arg k}$.

**Early times.** Put $t=-T$. The factor $e^{-ikT}$ decays in the lower half plane. Both ends of $C$ can be turned clockwise by $\pi/4$, since between the old and new rays neither exponential grows. The loop now runs from $\arg k=-\pi/2$ to $3\pi/2$. With $k=e^{-i\pi/2}u/T$,

$$a(-T)=e^{\pi\nu/2}\,T^{-i\nu}\int_{\rm loop}u^{i\nu-1}e^{-u}\,e^{iu^2/(2\alpha T^2)}\,du ,$$

where $u$ comes from $+\infty$ with argument $0$, circles the origin and returns to $+\infty$ with argument $2\pi$. The prefactor is $(e^{-i\pi/2})^{i\nu}=e^{\pi\nu/2}$. As $T\to\infty$ the last exponential tends to one and the integral to a constant $h$. Integrating by parts once and then shrinking the loop onto the axis gives

$$h=\frac{1}{i\nu}\int_{\rm loop}u^{i\nu}e^{-u}du=\frac{(e^{-2\pi\nu}-1)\,\Gamma(1+i\nu)}{i\nu}\neq0 .$$

Hence $|a(-\infty)|=e^{\pi\nu/2}|h|$. In $\dot a$ the integrand has an additional factor $ik=u/T$, so $\dot a\to0$, and with it $b\to0$. This solution therefore starts in the ground state, as required.

**Late times.** Put $t=+T$. Now $e^{ikT}$ decays in the upper half plane. We deform $C$ into three pieces:

1. a path from the initial end to $+i\infty$, with final argument $\pi/2$;
2. a loop around the origin from argument $\pi/2$ to $5\pi/2$;
3. a path from there to the final end at argument $7\pi/4$.

For the first piece set $k=\alpha Tq$. The exponent is $i\alpha T^2(q-q^2/2)$, stationary at $q=1$. On the line $q=1+e^{-i\pi/4}s$ the exponential has modulus $e^{-\alpha T^2s^2/2}$. We follow this line to $q=i$ and then go up the imaginary axis, where the modulus is $e^{-\alpha T^2|q|}$. The factor $q^{i\nu-1}$ stays bounded on this path, so the piece vanishes as $1/T$. The third piece is the same path reversed, with all arguments raised by $2\pi$, and vanishes likewise.

The loop remains. With $k=e^{i\pi/2}u/T$ it gives the same constant $h$, but the prefactor is now $(e^{i\pi/2})^{i\nu}=e^{-\pi\nu/2}$. Thus $|a(+\infty)|=e^{-\pi\nu/2}|h|$, and the ground-state population left over, as a fraction of the initial one, is

$$\left|\frac{a(+\infty)}{a(-\infty)}\right|^2=e^{-2\pi\nu}.$$

The probability of inversion is therefore

$$\boxed{P=1-\exp\!\left(-\frac{\pi\Omega^2}{2\alpha}\right)}$$

For a falling frequency, complex conjugation of the equation for $a$ reverses the sign of $\alpha$ and leaves $|a|$ unchanged, so $\alpha$ is then replaced by $|\alpha|$.

For weak coupling $P\approx\pi\Omega^2/(2\alpha)$, which is proportional to intensity and far from robust. For strong coupling the loss is exponentially small, and a change of $\Omega$ hardly matters. A loss of 1 % needs $\Omega^2/\alpha=(2/\pi)\ln100=2.93$. A constant frequency offset only moves the crossing to another time, which has no effect when $\Omega$ is constant and the sweep unlimited.

## From the endless sweep to a pulse

A laser pulse has an envelope, and stretching it to produce chirp also lowers its peak. Let the unchirped pulse be $\Omega(t)\propto e^{-t^2/(2\tau_0^2)}$ with area $\Theta=\int\Omega\,dt$. Its spectrum is $\Theta e^{-\omega^2\tau_0^2/2}$, with $\omega$ measured from the carrier. A dispersive element multiplies this by $e^{i\phi_2\omega^2/2}$. With $s=\tau_0^2-i\phi_2$ the new pulse is

$$\int\frac{d\omega}{2\pi}\,\Theta\,e^{-s\omega^2/2-i\omega t}=\frac{\Theta}{\sqrt{2\pi s}}\,e^{-t^2/(2s)},\qquad \frac1s=\frac{\tau_0^2+i\phi_2}{\tau_0^4+\phi_2^2}.$$

The real part of $1/s$ sets the new width. The imaginary part gives a phase $-\alpha t^2/2$, which adds $\alpha t$ to the carrier frequency:

$$\tau=\frac{\sqrt{\tau_0^4+\phi_2^2}}{\tau_0},\qquad \alpha=\frac{\phi_2}{\tau_0^4+\phi_2^2},\qquad \Omega_p=\frac{\Theta}{\sqrt{2\pi\tau_0\tau}} .$$

Since $\tau_0^4+\phi_2^2=\tau_0^2\tau^2$, for $\phi_2>0$

$$\frac{\Omega_p^2}{\alpha}=\frac{\Theta^2}{2\pi}\,\frac{\tau_0\tau}{\phi_2}=\frac{\Theta^2}{2\pi}\sqrt{1+\frac{\tau_0^4}{\phi_2^2}} .$$

Once $\phi_2\gg\tau_0^2$, further stretching lowers the peak intensity and the sweep rate in nearly the same proportion, so the ratio settles at a constant. The constant-coupling formula applies if the envelope hardly changes during the crossing, that is if $\Omega_p/\alpha$ and $1/\sqrt\alpha$ are both much shorter than $\tau$. For large $\phi_2$ both ratios fall as $\phi_2^{-1/2}$, and

$$P\to1-e^{-\Theta^2/4}.$$

At fixed spectral width and energy, more chirp does not raise this limit; more energy does. A 1 % loss needs $\Theta=2\sqrt{\ln100}=1.37\pi$, or 1.87 times the energy of a $\pi$ pulse with the same spectrum.

To see the approach to the limit, the two-level equation was propagated with 16,384 short steps, the Hamiltonian in each being held at its midpoint value. For $\Theta=\pi$ the loss is 0.0763 at $\phi_2/\tau_0^2=20$ and 0.0840 at 200, against the limit 0.0848.

A resonant pulse behaves differently. With $\Delta=0$ the evolution is $\exp(-i\Theta\sigma_x/2)$, with $\sigma_x$ the Pauli matrix that exchanges $g$ and $x$, so $P=\sin^2(\Theta/2)$. This returns to zero at $2\pi$, where the chirped pulse is close to complete inversion.

## A pulse for a GaAs quantum dot

Take an exciton at 1.60 eV (775 nm) with transition dipole $d=0.6\ e\,$nm. These are rough typical values for a GaAs dot. The light is circularly polarized. Let $\tau_0=0.15$ ps, an intensity width of 0.25 ps at half maximum, with $\phi_2=0.45$ ps$^2$ and $\Theta=2\pi$. Then

$$\tau=\frac{\sqrt{0.15^4+0.45^2}}{0.15}=3.004\ \text{ps},\qquad \Omega_p=\frac{2\pi}{\sqrt{2\pi(0.15)(3.004)}}=3.73\ \text{rad/ps},$$

$$\alpha=\frac{0.45}{0.15^4+0.45^2}=2.22\ \text{rad/ps}^2,\qquad \frac{\Omega_p^2}{\alpha}=6.29 .$$

The peak Rabi energy is 2.46 meV. From $\hbar\Omega_p=dE$, the field amplitude in the dot is $2.46\ \text{meV}/(0.6\ e\,\text{nm})=0.041$ MV/cm.

The formula with the peak coupling gives a loss of $e^{-\pi(6.29)/2}=5.1\times10^{-5}$. Direct propagation of the Gaussian pulse gives $3.6\times10^{-6}$, fourteen times less. The crossing lasts $\Omega_p/\alpha=1.7$ ps, which is 0.56 of $\tau$ and not much smaller than it. The formula is therefore good for $P$ here, but not for the small remainder $1-P$.

At mid-pulse the population of the upper dressed state is 0.0069. This is mostly a reversible admixture. Setting $a_+$ to follow $a_-$ in the dressed equations gives $|a_+|\approx|\dot\vartheta|/(2\Lambda)=\alpha/(2\Omega_p^2)$, whose square is 0.0063. If the same envelope acts instead at a constant detuning $2\Omega_p$, the exciton population left at the end is below $10^{-20}$: slow driving without a crossing does not invert.

With $\tau_0$ and $\phi_2$ held fixed, the area changes the inversion as follows.

| $\Theta/\pi$ | resonant | chirped, propagated | formula |
|---|---|---|---|
| 0.5 | 0.500 | 0.464 | 0.461 |
| 1.0 | 1.000 | 0.924 | 0.915 |
| 1.5 | 0.500 | 0.998 | 0.996 |
| 2.0 | 0.000 | 1.000 | 1.000 |

At $\Theta=\pi$ the chirped pulse is worse than the resonant one; its tolerance appears only where $P$ has saturated. A 20 % drop in area from $2\pi$ leaves a loss of $7.8\times10^{-4}$. The same relative drop in an unchirped $\pi$ pulse with the same $\tau_0$ leaves 0.095. The chirped pulse pays for this with four times the energy.

Next let the carrier lie 3 meV above the exciton. The crossing moves to $t_c=-\delta/\alpha=-2.06$ ps, where $\delta$ is the offset as an angular frequency. The coupling there is $\Omega_pe^{-t_c^2/(2\tau^2)}$, and the formula with this local value predicts a loss of $2.1\times10^{-3}$. Propagation gives $4.3\times10^{-3}$, so the local formula is no upper bound on the loss. The $\pi$ pulse, with the same offset, loses 0.41.

## What the solid adds

The ideal result does not depend on the sign of the chirp, but phonons do distinguish the signs. A rising frequency keeps the system in the lower dressed state, which it can leave only by absorbing a phonon. A falling frequency uses the upper state, which it can leave by emitting one, and emission is possible even at zero temperature.

For a rate estimate, let longitudinal acoustic phonons shift the exciton energy. A mode of wavenumber $q$ in volume $V$ has zero-point displacement $\sqrt{\hbar/(2\rho Vcq)}$, where $\rho$ is the density and $c$ the sound speed. The strain is $q$ times this, so the coupling frequency satisfies $g_q^2=qD_q^2/(2\rho V\hbar c)$. For spherical wavefunctions $\propto e^{-r^2/(2w^2)}$,

$$D_q=D_ee^{-q^2w_e^2/4}-D_he^{-q^2w_h^2/4}.$$

Summing over modes, with $V4\pi q^2dq/(2\pi)^3$ of them in $dq$ and $\omega=cq$, gives

$$J(\omega)=\sum_qg_q^2\,\delta(\omega-cq)=\frac{\omega^3D_q^2}{4\pi^2\rho\hbar c^5}.$$

The exciton projector connects the dressed states with matrix element $\sin\frac\vartheta2\cos\frac\vartheta2=\Omega/(2\Lambda)$. Fermi's golden rule then gives

$$\gamma_{\rm em}=\frac\pi2\frac{\Omega^2}{\Lambda^2}J(\Lambda)(n+1),\qquad \gamma_{\rm abs}=\frac\pi2\frac{\Omega^2}{\Lambda^2}J(\Lambda)\,n,$$

where $n$ is the thermal phonon number at energy $\hbar\Lambda$. Rough GaAs values are $\rho=5370$ kg/m$^3$, $c=5110$ m/s, $D_e=7.0$ eV and $D_h=-3.5$ eV; the widths are chosen as $w_e=5.0$ nm and $w_h=4.3$ nm. Integrating the two-state rate equation along the pulse gives these populations lost from the followed state:

| temperature | rising frequency | falling frequency |
|---|---|---|
| 4 K | $7.5\times10^{-6}$ | 0.012 |
| 77 K | 0.025 | 0.036 |

At 4 K few phonons of 2.5 meV are present, and the rising chirp is strongly favoured. At 77 K absorption at this energy is about 0.7 times as likely as emission, and most of the advantage is gone. The golden rule treats the phonons as weakly coupled and without memory, which is questionable over picoseconds. In so short a time the phonon energy need not match the splitting exactly, and phonons of somewhat lower energy, about 1 to 2 meV, are both more numerous and more strongly coupled. Keeping the finite duration, to first order in the phonon populations and $J$, raises the smallest entry to about $8\times10^{-5}$ and the others by a factor of roughly two. The table therefore shows the trend, not precise losses.

The other neglected effects can be sized for the same pulse:

- **Radiative decay.** For a rough lifetime of 500 ps, integrating the exciton population up to $2\tau$ after the pulse centre gives an emission probability of 0.012. The loss is slightly smaller, about 0.01, because an emission during the crossing does not always spoil the inversion.
- **Biexciton.** Circular light reaches it only after the two bright excitons have mixed. Propagating four levels with rough values of 10 µeV for the fine-structure splitting and 3 meV for the binding leaves $5\times10^{-6}$ in the biexciton. The same mixing has moved about $9\times10^{-4}$ into the other bright exciton by $2\tau$ after the pulse centre, and this share goes on changing after the pulse: without decay it would reach nearly the whole exciton after about 200 ps and then swing back.
- **Counter-rotating field.** A coupling $\Omega_p/2$ detuned by about $2\omega_x$ shifts a level by $\hbar\Omega_p^2/(8\omega_x)=0.5$ µeV.
- **Higher states.** At an assumed distance of 30 meV the relative spectral intensity, $e^{-\omega^2\tau_0^2}$, is $5\times10^{-21}$, so lasting excitation is negligible. During the pulse, a state with the same dipole would still shift the ground state by about $(2.46\ \text{meV})^2/(4\times30\ \text{meV})=0.05$ meV, which is small against the 3 meV offset considered above.

Beside a real GaAs dot, the energy, dipole and lifetime used here are ordinary in size, but they vary from dot to dot. Real dots are usually flattened rather than spherical, which makes the phonon figures the least certain. Flattening lets phonons of shorter wavelength couple, and for a vertical width near 2 nm it can raise these losses several times to more than tenfold. The assumption that fails most clearly is isolation from the surroundings. At 4 K with rising frequency, it moves the loss from a few parts per million to about one per cent, mainly through radiative decay. Making the sweep still more adiabatic by adding energy would not remove that loss. For these parameters the useful choice is a rising chirp at low temperature, with enough energy to saturate the inversion and no more stretching than the crossing and the expected frequency offset need. With $\phi_2=0.12$ ps$^2$ instead of 0.45 ps$^2$, the radiative loss falls to about 0.003, but the loss at a 3 meV offset, without relaxation, rises from 0.004 to 0.03.

Numbers in the example were calculated in double precision.
